Dear colleague,

The charge through your dc-coupled bias lead over one full period equals the net conduction charge, even when the off-time is too short for the sheath to recover. The condition is that the stored charge returns to its initial value. A model with one sheath variable and two voltage levels shows this in closed form.

**Charge balance**

Let the plasma and the chamber sit at zero potential and the electrode at −U, with U > 0. Count current as positive when it runs from plasma to electrode and from electrode into the lead. The electrode then carries the charge −S, with

S = [C(s) + Cₚ] U,  C(s) = ε₀A/s.

Here s is the sheath thickness, A the electrode area and Cₚ a constant stray capacitance on the electrode side of the current monitor. There is no leakage path. With J the net conduction current from the plasma and I the lead current, charge conservation reads d(−S)/dt = J − I, so

I = J + dS/dt.

Integrated over any time window, this gives

lead charge = conduction charge + S(end) − S(start).

This is the general statement. It follows from charge conservation without a leakage path, and it allows C to vary. If S returns, the displacement term integrates to zero.

**The model**

The voltage jumps between U₀ (off) and U₁ (on), so fast that s stays fixed and no conduction charge passes during a jump. During the on-time t₁ the thickness relaxes exponentially towards s₁ with time constant τ₁. During the off-time t₀ it relaxes towards s₀ < s₁ with time constant τ₀. Define a = exp(−t₁/τ₁) and b = exp(−t₀/τ₀). Call the thickness x at the start of a pulse and y at its end. In the repeating state

y = s₁ + (x − s₁)a,  x = s₀ + (y − s₀)b,

with the solution

x = [s₀(1 − b) + s₁b(1 − a)]/(1 − ab),
y = [s₁(1 − a) + s₀a(1 − b)]/(1 − ab).

Hence x − s₀ = b(1 − a)(s₁ − s₀)/(1 − ab) > 0: each pulse starts on an unrecovered sheath.

All parameters are assumed:

- A = 0.07 m², Cₚ = 200 pF
- U₀ = 50 V, U₁ = 5000 V
- s₀ = 1 mm, s₁ = 20 mm
- t₁ = 20 µs, τ₁ = 10 µs
- t₀ = 30 µs, τ₀ = 20 µs
- J = 1 A during the on-time and 0.5 A during the off-time

They give x = 4.78 mm and y = 17.9 mm.

**Four displacement charges**

1. Voltage rise: [C(x) + Cₚ](U₁ − U₀) = 1631.9 nC
2. Sheath expansion: U₁[C(y) − C(x)] = -475.6 nC
3. Voltage fall: −[C(y) + Cₚ](U₁ − U₀) = -1161.0 nC
4. Partial recovery: U₀[C(x) − C(y)] = 4.8 nC

Lines 1 and 3 add up to [C(x) − C(y)](U₁ − U₀), and lines 2 and 4 to the negative of that. The sum is zero for every choice of parameters, as the general statement requires. The lead charge per period is therefore J summed over both phases, 35 µC.

The cancellation needs both parts of dS = (C + Cₚ)dU + U dC. If you subtract the (C + Cₚ)dU part alone, you remove 471 nC per period that the full displacement charge does not contain.

**Where the window matters**

Suppose the integrator opens just before the rise and closes just before the fall. It then keeps lines 1 and 2, an excess of 1160 nC, or 5.8% of the conduction charge of the on-time.

The start of the train is a second case. Begin at U₀ with a recovered sheath, s = s₀. After n periods the thickness is

xₙ = x + (s₀ − x)(ab)ⁿ,

and the accumulated displacement charge is U₀[C(xₙ) − C(s₀)]. It is −24.3 nC after the first period and tends to −24.5 nC for large n. It is a start-up offset for the whole train, not an error that grows in proportion to the number of pulses. For U₀ = 0 it vanishes after each period, although the sheath has not recovered: the stored charge has to return, and the thickness need not.

**From charge to dose**

Let singly charged positive ions, emitted electrons and collected electrons be the carriers, with numbers Nᵢ, Nₛ and Nₑ per period. In the repeating state the lead charge is e(Nᵢ + Nₛ − Nₑ). Integrating over whole periods thus removes the displacement charge, while the ion count still requires Nₛ − Nₑ.